# Semi-implicit level sets for surface diffusion: area conservation and ripple damping

A shallow ripple of wavelength 50 nm on a certain surface at 1200 K decays by a factor $e$ in 3.42 s. At 100 nm the same decay takes 54.8 s, and at 200 nm it takes 876 s. Each doubling of the wavelength costs a factor of 16. Where surface diffusion on a rough, nearly isotropic surface is the dominant transport, that factor lets annealing remove fine etch roughness while leaving the overall profile; bulk diffusion, evaporation and step motion on flat crystal faces follow other laws. The factor also makes the process awkward to compute: ripples only two grid spacings long relax so fast that a simple time step must follow them.

## Four heights, by hand

Let a nearly flat surface have height $\eta(x,t)$. For small slopes, surface diffusion obeys

$$\eta_t=-B\,\eta_{xxxx},$$

which is derived below. A ripple $a\cos Kx$ returns $K^4$ times itself after four derivatives, so $a(t)=a(0)e^{-BK^4t}$. Doubling the wavelength halves $K$ and lengthens the lifetime $1/(BK^4)$ by $2^4=16$.

Take four periodic grid points a distance $h$ apart, with heights $(1,0,-1,0)$. The second difference (left neighbour, minus twice the centre, plus right neighbour) is $(-2,0,2,0)$, or $-2$ times the original. Applied twice, it multiplies by $4$. With $s=B\,\Delta t/h^4$, an explicit step gives

$$a\to(1-4s)a .$$

For $s=1$ this is $-3a$: the ripple turns over and grows. The sawtooth $(1,-1,1,-1)$ is worse. Its second difference is $-4$ times itself, its fourth difference $16$ times itself, and its factor is $1-16s=-15$.

Now damp the change $\delta$ instead of accepting it whole. Let $L$ be the second difference divided by $h^2$, and solve

$$(1+\beta B\Delta t\,L^2)\,\delta=-B\Delta t\,L^2\eta,\qquad \eta\to\eta+\delta .$$

For the first pattern $\delta=-4s\,a/(1+4\beta s)$. With $s=\beta=1$ the factor is $1-4/5=1/5$; for the sawtooth it is $1-16/17=1/17$. Both decay. The four changes also sum to zero, so the area under the profile is kept.

The time accuracy is modest, and four points per wavelength are too few: the grid gives $4/h^4$ where the true value is $K^4=(\pi/2)^4/h^4\approx6.1/h^4$. Stability at large steps does not imply accuracy.

## The law for a curved profile

Consider a profile that is uniform along the third direction, with isotropic surface energy $\gamma$ and no deposition, etching or evaporation. Let $s$ now denote arc length, $\mathbf n$ the outward normal, $V$ the outward normal velocity and $\kappa=\nabla\cdot\mathbf n$ the curvature, positive for a circle.

Moving an arc $ds$ outward by $\delta n$ changes its length by $\kappa\,\delta n\,ds$, as its osculating circle shows. The energy per depth changes by $\gamma\kappa\,\delta n\,ds$, and the added area is $\delta n\,ds$. Energy per added volume is therefore $\gamma\kappa$, and a mobile unit of volume $\Omega$ has excess chemical potential $\mu=\gamma\Omega\kappa$.

With areal density $\nu$ and diffusivity $D$, the surface flux for small driving force is $J=-(D\nu/kT)\,\partial_s\mu$. Material accumulates where the flux converges:

$$V=-\Omega\,\partial_sJ=B\,\kappa_{ss},\qquad B=\frac{D\nu\gamma\Omega^2}{kT}=\frac{D\gamma\Omega^{4/3}}{kT}.$$

The last form assumes one mobile unit per area $\Omega^{2/3}$, so $\nu=\Omega^{-2/3}$.

On a closed curve the area $A$ and perimeter $\ell$ obey

$$\dot A=\oint V\,ds=B\oint\kappa_{ss}\,ds=0,$$

$$\dot \ell=\oint\kappa V\,ds=B\oint\kappa\kappa_{ss}\,ds=-B\oint\kappa_s^2\,ds\le0 .$$

The second line uses integration by parts, whose boundary term vanishes on a closed curve. Circles are stationary.

For a gentle graph, $V\approx\eta_t$, $\partial_s\approx\partial_x$ and $\kappa\approx-\eta_{xx}$, which gives the equation used by hand.

## From heights to level sets

A height function fails when a profile overhangs. Instead, represent the curve as the zero set of $\phi(x,y,t)$, negative inside, with $g=|\nabla\phi|$ and $\mathbf n=\nabla\phi/g$. A point moving with the curve keeps $\phi=0$, so $\phi_t+Vg=0$ and

$$\phi_t=-B\,g\,\kappa_{ss}.$$

There is a conservative form. Let $\mathbf t=(-n_y,n_x)$ be the tangent and $P=1-\mathbf n\mathbf n$ the tangential projector, so that $P\nabla\kappa=\mathbf t\,\kappa_s$. The vector $g\mathbf t=(-\phi_y,\phi_x)$ has zero divergence because mixed derivatives commute. Hence

$$\nabla\cdot(gP\nabla\kappa)=\nabla\cdot(g\mathbf t\,\kappa_s)=g\,\mathbf t\cdot\nabla\kappa_s=g\,\kappa_{ss}.$$

A factor $c(\phi)$ may be placed inside the divergence. Since $\mathbf t\cdot\nabla c=0$, it comes out unchanged:

$$\phi_t=S(\phi)=-B\,\nabla\cdot\big(c(\phi)\,gP\nabla\kappa\big)=-B\,c(\phi)\,g\,\kappa_{ss}.$$

Each level set still follows surface diffusion, with its clock slowed by $c$. Setting $c=1$ near the interface and $c=0$ far away removes the singular centre of a closed shape and the kinks at the edges of a periodic box.

The projector matters. Without it, a circle with $\phi=r-R$ has $\kappa=1/r$ and $\Delta\kappa=1/r^3$, so $\phi_t=-B/r^3$. While $g\approx1$, the radius obeys $\dot r=B/r^3$, or $r^4=R^4+4Bt$: the circle creates material. For $R=60$ nm and 5 s, this predicts an area gain $\sqrt{1+4Bt/R^4}-1=0.0904\%$. The unprojected computation gives 0.0896%. With the projector, and the same grid, step and cutoff, the change is $-0.00007\%$.

## One step of the general method

Use a square periodic grid of spacing $h$.

1. On each cell face, difference $\phi$ across the face and average central differences along it. Form $g$ and $\mathbf n$.
2. Difference the normal components between opposite faces to obtain $\kappa$ at the nodes.
3. Form $\nabla\kappa$ on the faces in the same way, project it, and multiply by $g$ and by the mean of $c$ at the two adjoining nodes.
4. Difference these fluxes to obtain $S$.
5. With $L$ the five-point Laplacian, solve by fast Fourier transform

$$(1+\beta B\Delta t\,L^2)\,\delta=\Delta t\,S(\phi),\qquad\phi\to\phi+\delta .$$

The curved, nonlinear operator is evaluated explicitly; the implicit part has constant coefficients and costs two transforms and a division per Fourier mode. As $\Delta t\to0$ the left operator tends to the identity, so the added term alters the step error, not the limiting equation.

For a flat interface with $c=1$, let a disturbance have grid wavenumber $k$ and tangential part $k_t\le k$. Its factor per step is

$$G=1-\frac{B\Delta t\,k_t^4}{1+\beta B\Delta t\,k^4}\ge1-\frac1\beta .$$

Requiring $G\ge-1$ for any step size gives $\beta\ge1/2$. This is a linear result with frozen coefficients, not a proof for every curved shape.

Without the implicit term, the shortest ripple on a grid-aligned surface has $k^4=16/h^4$. The condition $1-16B\Delta t/h^4\ge-1$ gives $\Delta t\le h^4/(8B)$, which is $6.36\times10^{-4}$ s for $h=1.5625$ nm and the $B$ found below. The thresholds were tested by adding noise of size $10^{-6}$ nm to a 0.2 nm ripple and taking 80 steps. At $\Delta t=0.3$ s the largest change in the next step was 2.9 nm for $\beta=0.4$, but $7\times10^{-4}$ nm for $\beta=0.6$. Explicit steps gave 0.8 nm at 1.25 times the limit and $2\times10^{-6}$ nm at 0.8 times the limit.

For a resolved ripple put $x=B\Delta t\,k^4$. Then

$$G=\frac{1}{1+x}\ (\beta=1),\qquad G=\frac{1-x/2}{1+x/2}\ (\beta=\tfrac12).$$

At $x=0.07292$ these are 0.93204 and 0.92965; the level-set runs give 0.93208 and 0.92967. The continuous value is $e^{-x}=0.92968$, so $\beta=1/2$ is more accurate here. For large $x$, however, it gives $G\to-1$, and a short ripple along the surface flips sign with little decay, while $\beta=1$ gives $G\to0$. These limits assume $k_t=k$; a disturbance that also varies across the interface decays differently. The remaining runs use $\beta=1$.

The solve also spreads each increment over a length of order $(\beta B\Delta t)^{1/4}$. The cutoff must begin several such lengths from the interface, or the frozen region will alter its speed. The sign depends on the distance, because the response of this fourth-order solve oscillates as it decays. For a long ripple on a flat interface, a sharp cutoff one length away slows the motion, while one three lengths away speeds up the first step by about 6%. The error changes as the disturbance develops structure across the interface; at three lengths the mean rate over one lifetime is about 12% too high.

## What the grid conserves

The face fluxes cancel in pairs, so $S$ sums to zero over the grid. The implicit operator leaves the zero-wavenumber mode unchanged, so $\sum\phi$ is conserved apart from rounding.

This sum is not the enclosed area. For a graph with $\phi=y-\eta(x,t)$ and $c=1$ the two are equivalent: the increment $\delta$ does not depend on $y$, and it moves the zero in each column by $-\delta$. On a general curve the displacement is $-\delta/g$ to first order; since $g$ varies along the curve and $\delta$ varies across it, a fixed sum does not fix the area. The differential equation conserves area, while the grid method does so approximately. The drift has to be measured.

## The fourth power on the grid

The example is an annealed Ga2O3 surface at 1200 K, with $\gamma=1$ J/m² and $\Omega=0.052$ nm³ per formula unit, both rough typical values. The diffusivity $D=10^{-11}$ cm²/s, or 1000 nm²/s, is assumed. With $\gamma/kT=60.36$ nm⁻²,

$$B=1000\times60.36\times0.052^{4/3}\approx1171\ \text{nm}^4/\text{s}.$$

Three ripples of amplitude 0.2 nm were run for 200 steps of 0.03 s, with $h=1.5625$ nm throughout:

| Wavelength (nm) | Level-set rate (1/s) | $BK^4$ (1/s) |
|---|---|---|
| 50 | 0.28908 | 0.29213 |
| 100 | 0.018212 | 0.018258 |
| 200 | 0.001140 | 0.001141 |

The fitted power of $K$ is 3.993. The 50 nm ripple is 1.0% slow relative to $BK^4$, and the sources can be traced. Since $k=(2/h)\sin(Kh/2)$, expansion gives $k^4\approx K^4[1-(Kh)^2/6]$. Here $Kh=0.196$, a loss of 0.64%. The time step gives a rate $\ln(1+x)/\Delta t\approx(x/\Delta t)(1-x/2)$; with $x\approx0.0088$ the loss is 0.44%. Together they account for the deficit. A 100 nm ripple on a surface tilted by 45°, run on a slightly coarser grid with $h=1.571$ nm, decays at 0.018202 s⁻¹, within 0.1% of the aligned one.

## A closed profile

Let the cross-section of a long etched pillar be

$$r=60+9\cos2\theta+4\cos4\theta\ \text{nm},$$

annealed for 120 s. The initial level-set function is $\phi=rR/r_0(\theta)-R$, with $R=60$ nm and $r_0$ the initial radius. The cutoff falls smoothly from 1 at $|\phi|=18$ nm to 0 at 32 nm. The zero set is located along 65 rays by cubic-spline interpolation and bisection. The reference is a separate Fourier solution of the same law for $r(\theta,t)$.

| $h$ (nm) | $\Delta t$ (s) | Area drift (%) | Largest radius error (nm) |
|---|---|---|---|
| 4.00 | 0.800 | 0.110 | 0.150 |
| 2.67 | 0.353 | 0.090 | 0.085 |
| 2.00 | 0.200 | 0.046 | 0.048 |

The drift is relative to the starting area and is the largest at ten sampled times. On the finest grid the area rises from 11462 to 11467 nm², while the perimeter falls from 390.9 to 385.2 nm. The step is 117 times the explicit flat-surface limit.

The scheme is formally second order in space and first order in time, so halving $h$ and quartering $\Delta t$ should eventually divide the errors by four. From the coarsest to the finest grid the drift falls by 2.4 and the radius error by 3.1. These grids have not reached the asymptotic regime. Part of the error comes from the cutoff, and that part oscillates with the ratio of cutoff distance to spreading length instead of following a power of $h$.

The spreading length at 0.2 s is 3.9 nm, so the cutoff begins roughly four to six such lengths from the interface. That is not far enough to make it negligible: on the finest grid, moving the cutoff to 26–40 nm changes the final drift from $+0.046\%$ to $-0.006\%$ and lowers the radius error to 0.028 nm. No redistancing was applied: the final gradient within two cells of the interface lies between 0.78 and 1.21. If this gradient became very small or very large, redistancing would be needed, which can itself move the zero set.

## Why the harmonics defy linear theory

To find the linear rates and their first correction, write $r=R(1+u)$ and $\tau=Bt/R^4$. With primes for $\partial_\theta$, polar curvature gives

$$R\kappa=\frac{(1+u)^2+2u'^2-(1+u)u''}{[(1+u)^2+u'^2]^{3/2}} .$$

To second order, the inverse denominator is $1-3u+6u^2-\tfrac32u'^2$. Multiplication gives $R\kappa=1+\kappa_1+\kappa_2$, where

$$\kappa_1=-u-u'',\qquad \kappa_2=u^2+\tfrac12u'^2+2uu''.$$

Equating swept areas, $r\,r_t\,d\theta=V\,ds$, and using $ds\approx R(1+u)d\theta$ to the order needed,

$$u_\tau=\kappa_1''+\kappa_2''-u\kappa_1''-(u\kappa_1')'.$$

For $u\propto\cos m\theta$ the linear term gives the rate $m^2(m^2-1)$: 12 for $m=2$ and 240 for $m=4$. Here $\tau=0.01085$, so linear theory predicts final amplitudes of 7.90 and 0.296 nm. The level-set values are 8.40 and 0.826 nm; the Fourier values are 8.42 and 0.810 nm. The two nonlinear solutions agree, so linear theory is what fails.

Insert $u=p\cos2\theta+q\cos4\theta$, for which $\kappa_1=3p\cos2\theta+15q\cos4\theta$. The $p^2$ part of $\kappa_2$ has $\cos4\theta$ coefficient $(\tfrac12-1-4)p^2=-\tfrac92p^2$. Two derivatives make it $72p^2$. The terms $-u\kappa_1''$ and $-(u\kappa_1')'$ add $6p^2$ and $12p^2$.

Similarly, the $pq$ part of $\kappa_2$ has $\cos2\theta$ coefficient $(1+4-20)pq=-15pq$, giving $60pq$ after two derivatives. The other terms add $126pq$ and $54pq$. Therefore

$$q_\tau=-240q+90p^2,\qquad p_\tau=-12p+240pq .$$

The twofold distortion continually feeds the fourfold one. If $p$ decays at its linear rate, trying $q=Cp^2$ gives $-24C=-240C+90$, so $C=5/12$. Adding the decaying solution that matches the initial value,

$$q=q_0e^{-240\tau}+\tfrac5{12}\left(p^2-p_0^2e^{-240\tau}\right).$$

In nanometres the final fourfold amplitude is

$$0.296+\frac{5}{12\times60}\left(7.90^2-9^2\times0.0740\right)\approx0.69,$$

which supplies most of the missing amplitude. The fourfold part in turn slows the twofold decay. Using the linear decay of $q$ in the second equation gives

$$9\exp[-0.130+0.0667(1-0.0740)]\approx8.4\ \text{nm}.$$

Including the forced part of $q$ raises this to about 8.5 nm, so the close match of the simpler estimate is partly accidental. The remaining differences have two sources: the pair of equations was solved only approximately, and higher-order terms and other harmonics were dropped.

## Reading the result for a real pillar

The calculation is an isotropic estimate for Ga2O3. Its stable form is monoclinic, and its surface energy depends on orientation. For a small slope $p$ about orientation $\theta$, the energy $\gamma(\theta+\arctan p)\sqrt{1+p^2}$ has second derivative $\gamma+\gamma''$ at $p=0$; this stiffness replaces $\gamma$ in ripple damping. An assumed variation $1+0.3\cos2\theta$ gives a relative stiffness $1-0.9\cos2\theta$, from 0.1 to 1.9. At fixed diffusivity, the 100 nm ripple lifetime would then range from about 550 to 29 s instead of 54.8 s. Stronger anisotropy can make the stiffness negative, so that some orientations are unstable and corners form, while cusps in $\gamma(\theta)$ produce flat facets. This method describes neither. The diffusivity is also uncertain, particularly on an etch-damaged surface, and lifetimes scale as $1/D$.

Other omissions can be sized:

- **Driving force.** The largest initial $\gamma\Omega\kappa/kT$ is 0.10. If the density of mobile units follows $e^{\mu/kT}$, the flux carries an extra factor $e^{\mu/kT}$, about 11% at the most curved point. Keeping it shifts the final radius by up to 0.11 nm.
- **Temperature.** With an assumed activation energy of 2 eV, a 25 K increase multiplies the diffusivity by 1.48 and, with the $1/T$ in $B$, the rate by 1.45.
- **Evaporation.** For vapour leaving as whole formula units, a flux corresponding to $2.2\times10^{-7}$ Torr would remove 1 nm during the anneal. Decomposition into other species would change this estimate.
- **Necking.** An axial ripple on a cylinder changes curvature by $(k^2-1/R^2)$ times its amplitude, so it grows at $Bk^2(1/R^2-k^2)$. The maximum, at $k^2=1/(2R^2)$, is $B/(4R^4)=2.3\times10^{-5}$ s⁻¹. Over 120 s the amplitude grows by 0.3%.

On the finest grid the largest radius error is 0.048 nm, small beside the 3.2 nm by which the fourfold amplitude falls during the anneal. How fast it falls depends on the assumed diffusivity and on the neglected anisotropy of the surface energy, so these inputs, rather than the grid, limit the prediction.

## Calculated quantities

```
temperature 1200 K, anneal time 120 s
surface energy 1.0 J/m^2, unit volume 0.052 nm^3
assumed surface diffusivity 1.0e-11 cm^2/s
gamma/kT 60.36 1/nm^2, B 1171.5 nm^4/s
ripple runs: amplitude 0.2 nm, h 1.5625 nm, dt 0.03 s, steps 200
wavelength 50 nm: rate 0.289080 1/s, B*K^4 0.292132 1/s, lifetime 3.42 s
wavelength 100 nm: rate 0.018212 1/s, B*K^4 0.018258 1/s, lifetime 54.77 s
wavelength 200 nm: rate 0.001140 1/s, B*K^4 0.001141 1/s, lifetime 876.32 s
fitted power of K: 3.9932
45-degree ripple, 100 nm: rate 0.018202 1/s
large-step test: dt 4 s, x = B*k^4*dt = 0.07292
beta 0.5: factor per step 0.92967, formula 0.92965
beta 1.0: factor per step 0.93208, formula 0.93204
explicit limit on ripple grid 6.360e-04 s
last increment, dt 0.3 s: beta 0.4 2.91e+00 nm, beta 0.6 7.20e-04 nm
last increment, explicit: 1.25 x limit 8.11e-01 nm, 0.8 x limit 1.86e-06 nm
pillar: mean radius 60 nm, box 256 nm, cutoff 18 to 32 nm
grid 64: h 4.000 nm, dt 0.8000 s, max area drift 0.10994 %, final +0.10994 %, radius error 0.1497 nm
grid 96: h 2.667 nm, dt 0.3529 s, max area drift 0.08977 %, final +0.08977 %, radius error 0.0849 nm
grid 128: h 2.000 nm, dt 0.2000 s, max area drift 0.04595 %, final +0.04595 %, radius error 0.0477 nm
finest dt / explicit flat-surface limit 117
area: start 11462.10 nm^2, end 11467.37 nm^2
perimeter: start 390.922 nm, end 385.191 nm
harmonic 2: start 9.000 nm, level set 8.4049 nm, Fourier solver 8.4209 nm, linear 7.9015 nm
harmonic 4: start 4.000 nm, level set 0.8256 nm, Fourier solver 0.8100 nm, linear 0.2961 nm
gradient near final interface: 0.779 to 1.210
circle, 5 s, with projector: area change -0.000066 %
circle, 5 s, without: +0.08959 %, formula +0.09035 %
largest initial curvature 0.03246 1/nm, Gibbs-Thomson exponent 0.1019
assumed energy anisotropy 0.3: stiffness/gamma 0.100 to 1.900
vapour pressure for 1 nm loss in anneal 2.16e-07 Torr
rate factor for +25 K at assumed 2.0 eV: 1.454
fastest necking rate 2.260e-05 1/s, exponent in anneal 0.00271
```
